Disproportionation of FeO into iron and magnetite at room temperature

**Problem**

A scale of wüstite, the oxide written ideally as FeO, has grown on hot iron and has been cooled to room temperature. It may lower its free energy by disproportionation: part of its iron is reduced to metal while the rest is oxidized further to magnetite, Fe₃O₄. The formation free energies at 298.15 K and standard pressure are

G_f(FeO) = −251 kJ/mol

G_f(Fe₃O₄) = −1015 kJ/mol

They refer to solid iron and O₂ gas, whose own formation free energies are zero. Treat all solids as pure phases and FeO as stoichiometric, except where told otherwise.

(a) Balance the reaction and show that four moles of FeO release about 11 kJ of Gibbs energy. Explain why the choice of elemental reference does not matter, and whether the 11 kJ is heat.

(b) Both data are rounded to the nearest kJ/mol. Does the sign of the result survive the rounding? What value of G_f(FeO) would reverse it?

(c) Show that no oxygen pressure makes FeO the stable phase at this temperature. Could hematite, Fe₂O₃, with a rough formation free energy of −740 kJ/mol, replace magnetite as the product?

(d) With a rough reaction enthalpy of −30 kJ per mole of reaction, held constant, estimate the temperature at which the driving force vanishes. Compare it with the observed lower stability boundary of wüstite, roughly 840 K.

(e) Real wüstite is short of iron, and its products need interfaces and space. Estimate the importance of each effect, using these rough values: Fe/O ratio 0.95; densities 7.9 g/cm³ for Fe, 5.9 for FeO and 5.2 for Fe₃O₄; interface energy 1.0 J/m²; bulk modulus 170 GPa. The atomic masses are 55.845 g/mol for Fe and 15.999 g/mol for O.

**Solution**

**(a) The balance and the free energy**

Let a moles of FeO give one mole of Fe₃O₄ and b moles of Fe:

a FeO → Fe₃O₄ + b Fe

Magnetite is the only product containing oxygen, so the oxygen balance gives a = 4. The iron balance is a = 3 + b, hence b = 1. The reaction is

4 FeO → Fe + Fe₃O₄

and no other set of coefficients balances it, apart from a common factor. In an ionic count, the four Fe²⁺ ions become one neutral Fe atom, one Fe²⁺ and two Fe³⁺. The metal atom gains two electrons and the two Fe³⁺ ions lose one each.

Let g_Fe be the molar Gibbs energy of solid iron, and g_O half that of O₂ gas, both on any common scale. By the definition of a formation free energy,

g(FeO) = G_f(FeO) + g_Fe + g_O

g(Fe₃O₄) = G_f(Fe₃O₄) + 3g_Fe + 4g_O

The reaction free energy is products minus reactants:

ΔG = g_Fe + g(Fe₃O₄) − 4g(FeO)

Inserting the two definitions gives

ΔG = g_Fe + G_f(Fe₃O₄) + 3g_Fe + 4g_O − 4G_f(FeO) − 4g_Fe − 4g_O

The iron terms add to 1 + 3 − 4 = 0 and the oxygen terms to 4 − 4 = 0. The references cancel because the reaction is balanced, and there remains

ΔG = G_f(Fe₃O₄) − 4G_f(FeO)

With the data,

ΔG = −1015 − 4(−251) = −1015 + 1004 = −11 kJ per mole of reaction

One mole of reaction consumes four moles of FeO, so the change is −11/4 = −2.75 kJ per mole of FeO. For four single formula units, division by the Avogadro constant and the elementary charge gives a drop of 0.11 eV. The statement that "four FeO units release 11 kJ" is therefore true of four moles of units.

All the participants are pure solids in their standard states, so their activities are one and no concentration term is added to ΔG. As long as the phases stay pure, the driving force does not fade as the reaction advances. Equilibrium is reached when the FeO is used up, not at some intermediate mixture.

The quantity released is Gibbs energy. To see what this means, let q be the heat absorbed by the system and w the work it delivers beyond expansion against the constant pressure. The first law then reads

ΔH = q − w

At constant temperature the second law requires q ≤ TΔS. Therefore

w = q − ΔH ≤ TΔS − ΔH = −ΔG

The 11 kJ is the upper limit on the non-expansion work. If no such work is extracted, w = 0 and q = ΔH. With the rough enthalpy of part (d), the heat given off is then about 30 kJ. A negative ΔG also says nothing about the rate of the reaction.

**(b) How secure is the sign?**

The result is a small difference between two large numbers, 1015 and 1004. Let the inputs carry errors δ₁ for Fe₃O₄ and δ₂ for FeO. Because ΔG is linear in both,

δ(ΔG) = δ₁ − 4δ₂

Rounding to the nearest kJ/mol allows |δ₁| ≤ 0.5 and |δ₂| ≤ 0.5 kJ/mol. The worst case has opposite signs:

|δ(ΔG)| ≤ 0.5 + 4 × 0.5 = 2.5 kJ per mole of reaction

So ΔG lies between −13.5 and −8.5 kJ, and its sign survives. Four fifths of the possible error comes from FeO, whose value is multiplied by four.

This bound covers rounding alone. Errors in the underlying measurements may be larger and must be judged separately. The reaction loses its driving force when ΔG = 0, that is, when

G_f(FeO) = G_f(Fe₃O₄)/4 = −1015/4 = −253.75 kJ/mol

A shift of −2.75 kJ/mol in the FeO value, about one per cent of it, would be enough. The same caution applies to calculated formation energies: a method that is accurate to a few kJ/mol for each oxide cannot settle this reaction unless its errors largely cancel.

**(c) Oxygen pressure and the competing oxide**

Let μ be the chemical potential of oxygen per mole of O atoms, measured from half that of O₂ gas at standard pressure p°. For an ideal gas at pressure p,

μ = ½RT ln(p/p°)

where the factor ½ appears because one O₂ molecule supplies two atoms. A lower μ means a more reducing surrounding.

FeO must first be stable against loss of oxygen to leave iron. Its formation, Fe + O → FeO, changes the free energy by G_f(FeO) − μ. This is negative if

μ > μ₁, with μ₁ = G_f(FeO) = −251 kJ/mol

FeO must also resist further oxidation, 3 FeO + O → Fe₃O₄. That step changes the free energy by G_f(Fe₃O₄) − 3G_f(FeO) − μ, which must be positive. Hence

μ < μ₂, with μ₂ = G_f(Fe₃O₄) − 3G_f(FeO) = −1015 + 753 = −262 kJ/mol

FeO would need μ to be above −251 and below −262 kJ/mol at once. No such value exists. The signed width of the window is

μ₂ − μ₁ = G_f(Fe₃O₄) − 4G_f(FeO) = ΔG = −11 kJ/mol

The disproportionation energy and the width of the stability window are thus the same quantity. If ΔG were positive, FeO would have a window of that width between iron and magnetite. Since it is negative, iron and magnetite meet directly. Their coexistence follows from 3 Fe + 4 O → Fe₃O₄:

μ = G_f(Fe₃O₄)/4 = −253.75 kJ/mol

This is the break-even value of part (b). At 298.15 K it corresponds to an O₂ pressure near 10⁻⁸⁹ bar, so these values of μ are formal potentials fixed by the solids, not pressures of a real gas. At this oxygen potential FeO lies −251 + 253.75 = 2.75 kJ/mol above the two stable phases.

To test hematite as a product, compare the oxides per mole of oxygen atoms. Keep the total iron and oxygen fixed at four moles each. Metallic iron contributes zero to the formation free energy, so the total depends on how the oxygen is shared out. Per mole of O atoms, the available phases offer

FeO: −251 kJ

Fe₃O₄: −1015/4 = −253.75 kJ

Fe₂O₃: −740/3 ≈ −247 kJ

O₂: 0 kJ

Magnetite offers the lowest value. No mixture holding four moles of O atoms can therefore lie below 4 × (−253.75) = −1015 kJ. This limit is reached by putting all the oxygen into one mole of Fe₃O₄, which uses three of the four moles of iron and leaves one as metal. Among these phases, iron plus magnetite is thus the stable state at this composition.

The direct route to hematite confirms the order:

3 FeO → Fe + Fe₂O₃

ΔG ≈ −740 − 3(−251) = +13 kJ per mole of reaction

It is uphill. This conclusion belongs to a closed scale with equal amounts of iron and oxygen. If oxygen is supplied from outside, the composition changes and hematite can form.

**(d) The effect of temperature**

If ΔH and ΔS are both taken as constant, then

ΔG(T) = ΔH − TΔS

The value ΔG₀ = −11 kJ at T₀ = 298.15 K fixes the entropy:

ΔS = (ΔH − ΔG₀)/T₀ = (−30 + 11) kJ / 298.15 K ≈ −64 J/K per mole of reaction

The products have the lower entropy in this estimate, so heating favours FeO. Substituting ΔS gives

ΔG(T) = ΔH − (ΔH − ΔG₀)T/T₀

At T = T₀ this returns ΔG₀, as it must. Setting it to zero and solving for T gives

T* = T₀ΔH/(ΔH − ΔG₀)

T* = 298.15 K × (−30)/(−30 + 11) ≈ 471 K

The rounding range of ΔG₀ from part (b) moves T* between 416 and 542 K. Even the upper end is far below the observed boundary of roughly 840 K. The estimate has the right direction, since wüstite does become stable on heating, but it does not locate the boundary. Between 471 K and the observed boundary, it would even predict the wrong stable phase.

Two limits show how the formula behaves. When ΔG₀ tends to zero, T* tends to T₀, because the reaction is then already balanced at room temperature. When ΔH approaches ΔG₀ from below, ΔS tends to zero and T* grows without limit. Close to that second limit a small error in either energy would change T* greatly. The present numbers are not so close: the difference has a magnitude of 19 kJ, and at fixed ΔH the temperature T* is inversely proportional to it. The rounding error of 2.5 kJ, about 13 per cent of 19 kJ, therefore moves T* by roughly 12 to 15 per cent.

The calculation also omits the difference in heat capacity between products and reactant, and the change of wüstite's composition with temperature. The data given in the problem do not separate these effects, but standard tables do. For ideal FeO, including the heat capacities moves T* by only about 10 K. The composition matters far more. For Fe_yO with y = 0.947, the tabulated formation enthalpy is −266.3 kJ/mol and the entropy 57.5 J/(mol K). Magnetite has −1118.4 kJ/mol and 146.4 J/(mol K), and iron has 27.3 J/(mol K). For 4 Fe_yO → Fe₃O₄ + (4y − 3) Fe these give ΔH ≈ −53 kJ, ΔS ≈ −62 J/K and T* = ΔH/ΔS ≈ 860 K. The gap thus comes mainly from using stoichiometric FeO in place of real wüstite. The agreement is not exact, since a difference of 2.5 kJ between tables in the enthalpy of magnetite moves this T* by about 40 K. A prediction of the boundary needs free energies tabulated against temperature, for wüstite of the proper composition.

**(e) A real wüstite scale**

*Missing iron.* Write the oxide as Fe_yO, with y below one. Four moles still supply the oxygen for one mole of magnetite, but they contain only 4y moles of iron. Three of these enter the magnetite, so

4 Fe_yO → Fe₃O₄ + (4y − 3) Fe

For y = 1 this returns the ideal reaction. For y = 3/4 no metal is left over, because the starting composition is already that of magnetite. At the rough ratio y = 0.95 the yield is

4 × 0.95 − 3 = 0.80 mol of Fe per mole of Fe₃O₄

A five per cent shortage of iron in the oxide thus removes twenty per cent of the metal produced. The driving force changes too:

ΔG = G_f(Fe₃O₄) − 4G_f(Fe_yO)

The formation free energy of Fe_yO is a separate datum, and using −251 kJ/mol for it would be an unsupported assumption. Part (b) gives the scale of the risk: a difference of a few kJ/mol between FeO and Fe_yO changes ΔG by as much as its whole value. The tabulated value for y = 0.947 is about −245 kJ/mol, which gives ΔG ≈ −1015 + 980 = −35 kJ, about three times the ideal figure. The estimates below keep the ideal FeO and its −11 kJ.

*Interfaces.* Suppose the products form alternating plates of iron and magnetite, with period λ. Each period contains two interfaces, so the interface area per unit volume is 2/λ and its energy per unit volume is 2γ/λ, where γ is the interface energy. The volume of four moles of FeO is

V = 4(55.845 + 15.999)/5.9 ≈ 48.7 cm³

and the chemical driving force per unit volume is

|ΔG|/V = 11 kJ / 48.7 cm³ ≈ 226 MJ/m³

The small change of volume during the reaction is neglected here. The plates lower the total free energy only if 2γ/λ < |ΔG|/V, or

λ > λ_min = 2γV/|ΔG|

With γ = 1.0 J/m², λ_min ≈ 8.9 nm. At this period the whole driving force is stored in interfaces and nothing is left to drive the transformation, so a growing structure must be coarser. For plates much coarser than this, the interfaces are a small correction. The estimate leaves out any interface energy already present in the wüstite, and λ_min is proportional to the rough value of γ. It also uses the driving force of ideal FeO at 298.15 K. With −35 kJ for real wüstite it is about 3 nm. At the higher temperatures where a scale actually decomposes, |ΔG| is smaller, and λ_min grows without limit as the stability boundary is approached.

*Space.* The volume of the products, with iron first and magnetite second, is

V_p = 55.845/7.9 + (3 × 55.845 + 4 × 15.999)/5.2 ≈ 51.6 cm³

They need ΔV = 51.6 − 48.7 = 2.9 cm³ more than the FeO, an increase of 5.9 per cent relative to V. Consider the extreme case of a rigid cavity that holds the products at the original volume V. For small compression, their pressure at volume v is

P(v) = K(V_p − v)/V_p

where K is the bulk modulus. The energy needed to compress them from V_p to V is the integral of P from V to V_p:

E = (K/V_p) ∫ (V_p − v) dv = K(ΔV)²/(2V_p)

The factor ½ arises because the pressure rises from zero in proportion to the compression. Numerically, E ≈ 14 kJ per mole of reaction. The final pressure is near 10 GPa, where the linear law is only approximate; a Birch–Murnaghan law with pressure derivative K′ = 4 raises E by about 1.4 kJ, to 15 kJ.

This is as large as the chemical driving force. Complete conversion in a rigid cavity would change the free energy by about −11 + 14 = +3 kJ and would not be favoured. It does not follow that the reaction cannot begin. If a fraction x has reacted and the pressure is shared evenly, the excess volume is proportional to x and the elastic energy roughly to x². The total change is then approximately

F(x) = −11x + 14x² (kJ per mole of reaction)

For small x the linear term dominates and F is negative. The minimum, where −11 + 28x = 0, lies at x = 11/28, a little under half way. In this idealized cavity the reaction would start and then stall.

The elastic figure is uncertain. ΔV is a small difference between two volumes computed from rough densities; a change of 0.05 g/cm³ in either oxide density moves it by about 0.4 cm³, and E depends on its square. The comparison shows that confinement can matter for ideal FeO, not that 14 definitely exceeds 11. It does not carry over to iron-deficient wüstite at this temperature. For y = 0.947, with a density near 5.7 g/cm³, ΔV is about 2 cm³ and E about 6 to 9 kJ, well below the driving force of about 35 kJ, so even a rigid cavity would not stop the reaction. A real scale has a free surface, and it can also crack or deform plastically. Each of these can relieve the pressure, and it lowers the total cost if the energy spent on new surfaces or plastic flow is less than the elastic energy saved.

*The cooled scale.* Wüstite grows on iron above roughly 840 K, where it is stable. After cooling, its ideal form lies above iron plus magnetite by 2.75 kJ per mole of FeO. The transformation requires iron to move through the solid and new phases to nucleate, and both become slow at low temperature. A quickly cooled scale can therefore keep its wüstite, while slow cooling or a hold somewhat below the boundary gives it time to decompose. Finding wüstite at room temperature does not contradict the negative ΔG, because the oxide can be metastable. Real wüstite also breaks the assumption of stoichiometry. The missing iron alters the metal yield by the amount found above, and with the tabulated free energy for y = 0.947 it raises the driving force at 298.15 K from 11 to about 35 kJ per mole of reaction.
